**Added conductor: the source cannot get worse, but a neighbour can**

The program tests the claim that adding heat conductor never raises an isothermal source's resistance to the sink, R11, yet can raise the transfer resistance R21, the neighbour's temperature rise per unit power in the source. It asserts the first part on 1000 random networks and on a two-dimensional chip section; one added link warmed the neighbour in 440 of the networks. For a film of sheet conductance K over an oxide of conductance h per area, it compares the closed-form temperature profile with Fourier quadrature and finite differences. Within this film model it also asserts the crossover distance, the worst and break-even values of K, and the power ratio below which a powered neighbour warms. The break-even value printed for the example would take about 170 µm of the nitride, far too thick for the film model to hold, so it does not show that enough nitride restores the neighbour's original temperature. In the example, a nitride spreader cools the source from 32.7 K to 13.4 K above the sink and warms an idle device 5 µm away from 0.72 K to 2.8 K. The source still cools and the neighbour still warms when finite device width with interface resistance, a silicon substrate, or temperature-dependent conductivity is included, each in a separate calculation. For an infinitely long finger, the substrate adds about 3 K to the neighbour's rise both before and after the spreader is added.

## Numerical verification

```python
# RESULT UNDER TEST
# Adding heat conductor never raises the resistance R11 of an isothermal source
# to the sink, but it can raise the transfer resistance R21, so that an unpowered
# neighbour gets hotter. Assumes steady linear conduction and one sink temperature.
# For a film of sheet conductance K over an oxide of conductance h per area:
#   rise(x) = p exp(-|x|/L) / (2 sqrt(K h)),  L = sqrt(K/h),  p = power per length.
# Units: um, uW, K. Then 1 W/(m K) = 1 uW/(um K), and 1 K um/uW = 1 K m/W.
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import lambertw


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- small networks: nodes, links (a, b, conductance), links to sink ----------
def network_matrix(links, to_sink):
    A = np.diag(np.array(to_sink, float))
    for a, b, g in links:
        A[a, a] += g
        A[b, b] += g
        A[a, b] -= g
        A[b, a] -= g
    return A


g_sink, g_bridge, P_net = 1.0, 1.0, 10.0          # mW/K, mW/K, mW
pair_before = np.linalg.solve(network_matrix([], [g_sink] * 2), [P_net, 0])
pair_after = np.linalg.solve(
    network_matrix([(0, 1, g_bridge)], [g_sink] * 2), [P_net, 0])
den = g_sink * (g_sink + 2 * g_bridge)
assert close(pair_after[0], P_net * (g_sink + g_bridge) / den, 1e-12)
assert close(pair_after[1], P_net * g_bridge / den, 1e-12)

# Random networks: node 0 is the source, node 1 the neighbour.
rng = np.random.default_rng(7)
trials, warmed = 1000, 0
for _ in range(trials):
    n = 8
    links = [(a, b, rng.exponential()) for a in range(n) for b in range(a)
             if rng.random() < 0.5]
    to_sink = rng.uniform(0.01, 1.0, n)
    A = network_matrix(links, to_sink)
    a, b = rng.choice(n, 2, replace=False)
    R_old = np.linalg.inv(A)
    R_new = np.linalg.inv(A + network_matrix([(a, b, rng.exponential(3))], [0] * n))
    assert np.linalg.eigvalsh(R_old - R_new).min() > -1e-9
    assert R_new[0, 0] <= R_old[0, 0] + 1e-10
    assert R_new[0, 1] <= R_new[0, 0] + 1e-10
    warmed += R_new[0, 1] > R_old[0, 1] + 1e-10
    extra_sink = np.zeros(n)
    extra_sink[a] = rng.exponential()
    R_sink = np.linalg.inv(A + np.diag(extra_sink))
    assert np.all(R_sink <= R_old + 1e-10)        # direct link to sink warms nobody
assert 0 < warmed < trials

# A source that is not isothermal: nodes 0 and 2 are its two powered parts.
parts_power = np.array([3.0, 0.0, 1.0])           # mW
weak_link = [(1, 2, 0.4)]                         # mW/K
parts_old = np.linalg.solve(network_matrix(weak_link, [1, 1, 0]), parts_power)
parts_new = np.linalg.solve(
    network_matrix(weak_link + [(0, 1, 1.0)], [1, 1, 0]), parts_power)
mean_old = parts_power @ parts_old / parts_power.sum()
mean_new = parts_power @ parts_new / parts_power.sum()
assert parts_new.max() > parts_old.max() and mean_new < mean_old

# ---------- film example: rough typical values ----------
k_si, t_si = 60.0, 0.1          # thin silicon film
k_ox, t_ox = 1.4, 0.4           # buried oxide
k_aln, t_aln = 60.0, 0.5        # aluminium nitride spreader
p_line, x_nb = 300.0, 5.0       # uW/um and um
h = k_ox / t_ox
K_old = k_si * t_si
K_new = K_old + k_aln * t_aln
L_old, L_new = np.sqrt(K_old / h), np.sqrt(K_new / h)


def film_R(K, x):
    return np.exp(-abs(x) * np.sqrt(h / K)) / (2 * np.sqrt(K * h))


def fourier_R(K, x):
    f = lambda q: 1 / (K * q * q + h)
    if x == 0:
        return quad(f, 0, np.inf)[0] / np.pi
    return quad(f, 0, np.inf, weight='cos', wvar=x, epsabs=1e-10,
                limlst=300)[0] / np.pi


dx, mid = 0.05, 600
nb = mid + round(x_nb / dx)
x_grid = (np.arange(2 * mid + 1) - mid) * dx


def film_solve(K300, neighbour_power=0.0, exponent=0.0, T_sink=300.0):
    """Finite-difference film; conductivity falls as (300 K/T)**exponent."""
    rise = np.zeros(x_grid.size)
    for _ in range(80):
        T_face = T_sink + (rise[1:] + rise[:-1]) / 2
        face = K300 * (300.0 / T_face) ** exponent / dx
        band = np.zeros((3, rise.size))
        band[1] = h * dx
        band[1, :-1] += face
        band[1, 1:] += face
        band[0, 1:] = -face
        band[2, :-1] = -face
        load = np.zeros(rise.size)
        load[mid] = p_line
        load[nb] += neighbour_power
        new = solve_banded((1, 1), band, load)
        step = np.max(np.abs(new - rise))
        rise = new
        if step < 1e-9:
            break
    assert step < 1e-7
    return rise


R11_old, R11_new = film_R(K_old, 0), film_R(K_new, 0)
R21_old, R21_new = film_R(K_old, x_nb), film_R(K_new, x_nb)
fd_old, fd_new = film_solve(K_old), film_solve(K_new)
for K, fd in ((K_old, fd_old), (K_new, fd_new)):
    assert close(fourier_R(K, 0), film_R(K, 0), 1e-5)
    assert close(fourier_R(K, x_nb), film_R(K, x_nb), 1e-5)
    assert close(fd[mid], p_line * film_R(K, 0), 2e-3)
    assert close(fd[nb], p_line * film_R(K, x_nb), 2e-3)
    area = quad(lambda x: 2 * h * film_R(K, x), 0, np.inf)[0]
    assert close(area, 1.0, 1e-6)                 # all heat leaves through the oxide
assert R11_new < R11_old and R21_new > R21_old

# Logarithmic slope with K, on both sides of one healing length.
for x in (0.5 * L_old, 2.5 * L_old):
    slope = (np.log(fourier_R(1.01 * K_old, x) / fourier_R(0.99 * K_old, x))
             / np.log(1.01 / 0.99))
    assert abs(slope - (x / L_old - 1) / 2) < 2e-3

x_cross = np.log(L_new / L_old) / (1 / L_old - 1 / L_new)
right = x_grid >= 0
first_warmer = x_grid[right][np.argmax((fd_new - fd_old)[right] > 0)]
assert abs(first_warmer - x_cross) < 2 * dx
K_worst = h * x_nb ** 2
found = minimize_scalar(lambda K: -fourier_R(K, x_nb), bounds=(20, 400),
                        method='bounded')
assert close(found.x, K_worst, 0.01)
R21_worst = 1 / (2 * np.e * h * x_nb)
assert close(-found.fun, R21_worst, 1e-4)
s_old = x_nb / L_old
s_even = -lambertw(-s_old * np.exp(-s_old), 0).real
K_even = h * (x_nb / s_even) ** 2
assert K_even > K_worst and close(fourier_R(K_even, x_nb), R21_old, 1e-3)

# Transfer change split by place: gradients opposed between devices, aligned outside.
def gradient(K, x, centre):
    return -np.sign(x - centre) * film_R(K, x - centre) / np.sqrt(K / h)


def transfer_part(lo, hi):
    f = lambda x: gradient(K_new, x, 0.0) * gradient(K_old, x, x_nb)
    return -(K_new - K_old) * quad(f, lo, hi, limit=200)[0]


part_between = transfer_part(0, x_nb)
part_outside = transfer_part(-60, 0) + transfer_part(x_nb, x_nb + 60)
assert part_between > 0 > part_outside
assert close(part_between + part_outside, R21_new - R21_old, 1e-5)

# Neighbour with its own power: it warms only below this power ratio.
ratio_limit = (R21_new - R21_old) / (R11_old - R11_new)
for factor, sign in ((0.8, 1), (1.2, -1)):
    p2 = factor * ratio_limit * p_line
    change = film_solve(K_new, p2)[nb] - film_solve(K_old, p2)[nb]
    assert sign * change > 0

# ---------- two-dimensional cross-section with finite isothermal devices ----------
R_interface = 0.01              # um^2 K/uW, equal to 1e-8 m^2 K/W
k_air, dev_width = 0.026, 0.2


def cross_section(cell, k_top):
    nx, nz = round(35 / cell), round((t_ox + t_si + t_aln) / cell)
    xc = -15 + (np.arange(nx) + 0.5) * cell
    zc = (np.arange(nz) + 0.5) * cell
    in_si = (zc > t_ox) & (zc < t_ox + t_si)
    k_layer = np.where(zc < t_ox, k_ox, np.where(in_si, k_si, k_top))
    k = np.repeat(k_layer[:, None], nx, axis=1)
    node = np.arange(nx * nz).reshape(nz, nx) + 2
    for number, centre in enumerate((0.0, x_nb)):
        device = in_si[:, None] & (np.abs(xc - centre) < dev_width / 2)[None, :]
        node[device] = number                     # one shared temperature
        k[device] = 1e9                           # no resistance inside the device
    used, flat = np.unique(node, return_inverse=True)
    node = flat.reshape(nz, nx)
    g_x = 2 / (1 / k[:, 1:] + 1 / k[:, :-1])
    extra = np.zeros((nz - 1, 1))
    extra[round((t_ox + t_si) / cell) - 1] = R_interface
    g_z = cell / (cell / 2 / k[1:] + cell / 2 / k[:-1] + extra)
    a = np.concatenate([node[:, 1:].ravel(), node[1:].ravel()])
    b = np.concatenate([node[:, :-1].ravel(), node[:-1].ravel()])
    g = np.concatenate([g_x.ravel(), g_z.ravel()])
    keep = a != b
    a, b, g = a[keep], b[keep], g[keep]
    bottom, g_bottom = node[0], 2 * k[0]
    rows = np.concatenate([a, b, a, b, bottom])
    cols = np.concatenate([a, b, b, a, bottom])
    vals = np.concatenate([g, g, -g, -g, g_bottom])
    A = coo_matrix((vals, (rows, cols)), shape=(used.size, used.size)).tocsc()
    load = np.zeros((used.size, 2))
    load[0, 0] = load[1, 1] = 1
    field = splu(A, permc_spec='MMD_AT_PLUS_A').solve(load)
    assert close(np.sum(g_bottom * field[bottom, 0]), 1.0, 1e-6)
    return a, b, g, field


coarse = [cross_section(0.05, k)[3][:2] for k in (k_air, k_aln)]
a, b, g_old, f_old = cross_section(0.025, k_air)
a2, b2, g_new, f_new = cross_section(0.025, k_aln)
assert np.array_equal(a, a2) and np.array_equal(b, b2)
assert np.all(g_new >= g_old * (1 - 1e-12))
R2d_old, R2d_new = f_old[:2], f_new[:2]
grid_change = max(np.max(np.abs(c / f - 1))
                  for c, f in zip(coarse, (R2d_old, R2d_new)))
assert grid_change < 0.05


def added_form(u, v):
    return np.sum((g_new - g_old) * (u[a] - u[b]) * (v[a] - v[b]))


drop = R2d_old[0, 0] - R2d_new[0, 0]
bound_low = added_form(f_new[:, 0], f_new[:, 0])
bound_high = added_form(f_old[:, 0], f_old[:, 0])
assert 0 < bound_low <= drop <= bound_high
assert close(-added_form(f_new[:, 0], f_old[:, 1]),
             R2d_new[0, 1] - R2d_old[0, 1], 1e-5)
assert R2d_new[1, 0] > R2d_old[1, 0]
assert np.linalg.eigvalsh(R2d_old - R2d_new).min() > 0

# ---------- other neglected effects ----------
k_sub, H_sub = 140.0, 300.0     # silicon substrate, isothermal at its back


def with_substrate(K, x, k_s, H):
    """Infinite finger; substrate response added in Fourier space."""
    n = 200000
    s_max = 20 ** (1 / 3)
    s = (np.arange(n) + 0.5) * s_max / n
    q = s ** 3
    h_q = 1 / (1 / h + np.tanh(q * H) / (k_s * q))
    diff = 1 / (K * q * q + h_q) - 1 / (K * q * q + h)
    return film_R(K, x) + np.sum(np.cos(q * x) * diff * 3 * s * s) * s_max / n / np.pi


# A very thin substrate must act as a plain series resistance.
h_half = 1 / (1 / h + 0.1 / 0.35)
plain = np.exp(-x_nb * np.sqrt(h_half / K_new)) / (2 * np.sqrt(K_new * h_half))
assert close(with_substrate(K_new, x_nb, 0.35, 0.1), plain, 0.01)
sub = [[p_line * with_substrate(K, x, k_sub, H_sub) for K in (K_old, K_new)]
       for x in (0.0, x_nb)]
assert sub[0][1] < sub[0][0] and sub[1][1] > sub[1][0]
hot = {}
for T_sink in (300.0, 350.0):
    o = film_solve(K_old, exponent=1.3, T_sink=T_sink)
    w = film_solve(K_new, exponent=1.3, T_sink=T_sink)
    hot[T_sink] = (o[mid], w[mid], o[nb], w[nb])
    assert w[mid] < o[mid] and w[nb] > o[nb]
jump = 2 * t_si / (3 * L_old)   # extrapolation length over healing length
radiation = 4 * Stefan_Boltzmann * 300.0 ** 3 * 1e-6 / h


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def show_pair(label, old, new, unit):
    print(f"{label}, before -> after: {old:.4g} -> {new:.4g} {unit}")


print("NETWORKS")
print(f"Pair: sink links {g_sink} mW/K, bridge {g_bridge} mW/K, power {P_net} mW")
show_pair("Pair, source rise", pair_before[0], pair_after[0], "K")
show_pair("Pair, neighbour rise", pair_before[1], pair_after[1], "K")
print(f"Random networks where one added link warmed neighbour: {warmed} of {trials}")
print("Uneven source: 3 mW at node A, 1 mW at node B, node C unpowered")
print("  A-sink 1, C-sink 1, B-C 0.4 mW/K; added link A-C 1 mW/K")
show_pair("Uneven source, peak rise", parts_old.max(), parts_new.max(), "K")
show_pair("Uneven source, power-weighted mean rise", mean_old, mean_new, "K")
print("FILM MODEL (rough typical inputs)")
print(f"Silicon film: {t_si} um, {k_si} W/(m K)")
print(f"Buried oxide: {t_ox} um, {k_ox} W/(m K)")
print(f"Nitride spreader: {t_aln} um, {k_aln} W/(m K)")
print(f"Finger power: {p_line} uW/um; neighbour distance: {x_nb} um")
show("Oxide conductance per area h", h, "uW/(um^2 K)")
show_pair("Sheet conductance K", K_old, K_new, "uW/K")
show_pair("Healing length", L_old, L_new, "um")
show_pair("Source resistance R11", R11_old, R11_new, "K um/uW")
show_pair("Transfer resistance R21", R21_old, R21_new, "K um/uW")
show_pair("Source rise", p_line * R11_old, p_line * R11_new, "K")
show_pair("Neighbour rise", p_line * R21_old, p_line * R21_new, "K")
show("Neighbour change from spreader between devices", p_line * part_between, "K")
show("Neighbour change from spreader outside them", p_line * part_outside, "K")
show("Crossover distance (warmer beyond it)", x_cross, "um")
show("Sheet conductance that heats neighbour most", K_worst, "uW/K")
show("Neighbour rise at that worst value", p_line * R21_worst, "K")
show("Break-even sheet conductance", K_even, "uW/K")
show("Healing length at break-even", np.sqrt(K_even / h), "um")
show("Neighbour/source power ratio below which it warms", ratio_limit, "(no unit)")
print("TWO-DIMENSIONAL SECTION")
print(f"Device width {dev_width} um; interface {R_interface * 1e-6:.1e} m^2 K/W")
print(f"Air {k_air} W/(m K) replaced by nitride")
show_pair("2D source rise", p_line * R2d_old[0, 0], p_line * R2d_new[0, 0], "K")
show_pair("2D neighbour rise", p_line * R2d_old[1, 0], p_line * R2d_new[1, 0], "K")
show("2D fall of R11", drop, "K um/uW")
show("  lower bound from new field", bound_low, "K um/uW")
show("  upper bound from old field", bound_high, "K um/uW")
show("2D largest change on halving the cells", 100 * grid_change, "%", 2)
print("OTHER NEGLECTED EFFECTS (film model)")
print(f"Substrate: {H_sub} um, {k_sub} W/(m K), infinite finger")
show_pair("With substrate, source rise", *sub[0], "K")
show_pair("With substrate, neighbour rise", *sub[1], "K")
print("Film and spreader conductivity falling as (300 K/T)^1.3:")
for T_sink, v in hot.items():
    show_pair(f"  sink {T_sink:.0f} K, source rise", v[0], v[1], "K")
    show_pair(f"  sink {T_sink:.0f} K, neighbour rise", v[2], v[3], "K")
show("Phonon jump at source, path = film thickness", 100 * jump, "% of rise", 2)
show("Radiation from top / oxide conductance", radiation, "(no unit)", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
NETWORKS
Pair: sink links 1.0 mW/K, bridge 1.0 mW/K, power 10.0 mW
Pair, source rise, before -> after: 10 -> 6.667 K
Pair, neighbour rise, before -> after: 0 -> 3.333 K
Random networks where one added link warmed neighbour: 440 of 1000
Uneven source: 3 mW at node A, 1 mW at node B, node C unpowered
  A-sink 1, C-sink 1, B-C 0.4 mW/K; added link A-C 1 mW/K
Uneven source, peak rise, before -> after: 3.5 -> 4.167 K
Uneven source, power-weighted mean rise, before -> after: 3.125 -> 2.792 K
FILM MODEL (rough typical inputs)
Silicon film: 0.1 um, 60.0 W/(m K)
Buried oxide: 0.4 um, 1.4 W/(m K)
Nitride spreader: 0.5 um, 60.0 W/(m K)
Finger power: 300.0 uW/um; neighbour distance: 5.0 um
Oxide conductance per area h: 3.5 uW/(um^2 K)
Sheet conductance K, before -> after: 6 -> 36 uW/K
Healing length, before -> after: 1.309 -> 3.207 um
Source resistance R11, before -> after: 0.1091 -> 0.04454 K um/uW
Transfer resistance R21, before -> after: 0.002395 -> 0.009369 K um/uW
Source rise, before -> after: 32.73 -> 13.36 K
Neighbour rise, before -> after: 0.7186 -> 2.811 K
Neighbour change from spreader between devices: 4.342 K
Neighbour change from spreader outside them: -2.25 K
Crossover distance (warmer beyond it): 1.982 um
Sheet conductance that heats neighbour most: 87.5 uW/K
Neighbour rise at that worst value: 3.153 K
Break-even sheet conductance: 1.036e+04 uW/K
Healing length at break-even: 54.4 um
Neighbour/source power ratio below which it warms: 0.108 (no unit)
TWO-DIMENSIONAL SECTION
Device width 0.2 um; interface 1.0e-08 m^2 K/W
Air 0.026 W/(m K) replaced by nitride
2D source rise, before -> after: 30.02 -> 16.06 K
2D neighbour rise, before -> after: 0.7595 -> 2.764 K
2D fall of R11: 0.04654 K um/uW
  lower bound from new field: 0.01972 K um/uW
  upper bound from old field: 0.1701 K um/uW
2D largest change on halving the cells: 0.14 %
OTHER NEGLECTED EFFECTS (film model)
Substrate: 300.0 um, 140.0 W/(m K), infinite finger
With substrate, source rise, before -> after: 36.64 -> 16.65 K
With substrate, neighbour rise, before -> after: 3.776 -> 5.817 K
Film and spreader conductivity falling as (300 K/T)^1.3:
  sink 300 K, source rise, before -> after: 34.31 -> 13.62 K
  sink 300 K, neighbour rise, before -> after: 0.6872 -> 2.779 K
  sink 350 K, source rise, before -> after: 37.83 -> 15.04 K
  sink 350 K, neighbour rise, before -> after: 0.5088 -> 2.605 K
Phonon jump at source, path = film thickness: 5.1 % of rise
Radiation from top / oxide conductance: 1.7e-06 (no unit)
ALL CHECKS PASSED
```
